# Surface Oxygen, Band Bending and Persistent Photoconductivity in Zinc Oxide Films: verification in Python

```python
"""Persistent photoconductivity of a ZnO film with chemisorbed oxygen.

Result under test: holes captured by O2- leave unpaired electrons, whose
recapture by neutral oxygen is slowed by the surface barrier. After the
holes vanish, excess electrons = s0 - s, and recapture follows an erfi law
until thermal emission matters near equilibrium.
Symbols (lengths in cm, times in s, sheet densities in cm^-2):
  s: charged oxygen, s0: its dark value; m: neutral adsorbed oxygen
  N, P: sheet electrons and holes; G: absorbed pair flux
  u: surface band bending / kT; ND: donor density; LD: Debye length
  kappa: hole capture coefficient; tau: electron-hole recombination time
  c: electron capture coefficient; en: thermal emission rate of O2-
All material and kinetic parameters are rough or chosen model values.
"""
import numpy as np
from scipy import constants as C
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq
from scipy.special import lambertw, erfi

T = 300.0
kT = C.k * T / C.e                         # eV
ND, d, eps_r, mass = 1e17, 150e-7, 8.5, 0.25
mobility = 20.0
eps = eps_r * C.epsilon_0 / 100            # F/cm
G, t_light = 1e14, 600.0
tau, kappa = 1e-9, 1e-3
sigma, Et, Ebind, t_attempt = 1e-16, 0.85, 0.15, 1e-13
p_air, p_mid, p_low = 160.0, 16.0, 1e-3    # Torr of oxygen

LD = np.sqrt(eps * kT / (C.e * ND))
sT = np.sqrt(2) * ND * LD
v_th = 100 * np.sqrt(8 * C.k * T / (np.pi * mass * C.m_e))
c = sigma * v_th
Nc = 2e-6 * (2 * np.pi * mass * C.m_e * C.k * T / C.h**2)**1.5
en = c * Nc * np.exp(-Et / kT)
t_res = t_attempt * np.exp(Ebind / kT)
m_O2 = 31.998 * C.atomic_mass


def gas_flux(torr):
    return torr * C.torr / np.sqrt(2*np.pi*m_O2*C.k*T) / 1e4


def neutral_density(torr):
    return gas_flux(torr) * t_res


def bending(s):
    a = 1 + (s / sT)**2
    return a + float(lambertw(-np.exp(-a)).real)


def surface_n(s):
    return ND * np.exp(-bending(s))


def equilibrium(m):
    return brentq(lambda s: np.log(c*m*surface_n(s)/(en*s)), 1e9, 2e12)


m_air, m_mid, m_low = [neutral_density(p) for p in (p_air, p_mid, p_low)]
s0 = equilibrium(m_air)
u0 = bending(s0)
N0 = ND * d - s0
scale = np.array([1e11, 1e5, 1e11])


def evolve(y, duration, light, hole_capture, m):
    """Integrate excess electrons, holes and charged oxygen separately."""
    def rhs(t, z):
        excess, P, s = z * scale
        recombine = P / tau
        discharge = hole_capture * P * s
        capture = c * m * surface_n(s)
        emission = en * s
        return np.array([light - recombine - capture + emission,
                         light - recombine - discharge,
                         capture - emission - discharge]) / scale
    out = solve_ivp(rhs, (0, duration), np.array(y) / scale,
                    method="Radau", rtol=1e-9,
                    atol=[1e-10, 1e-9, 1e-10], dense_output=True)
    assert out.success
    return lambda t: out.sol(t) * scale


def refill_time(s_from, s_to, neutral, barrier=True):
    """Time for dark recapture, by quadrature of the full net rate."""
    def inverse_rate(x):
        s = x * 1e11
        ns = surface_n(s) if barrier else ND
        return 1e11 / (c * neutral(s) * ns - en * s)
    return quad(inverse_rate, s_from/1e11, s_to/1e11,
                epsabs=0, epsrel=1e-9, limit=200)[0]


# Gas impingement: direct average over the Maxwell velocity distribution.
v_scale = np.sqrt(C.k * T / m_O2)
mean_x = quad(lambda x: x*np.exp(-x*x/2)/np.sqrt(2*np.pi), 0, 12)[0]
flux_direct = p_air*C.torr/(C.k*T) * v_scale * mean_x / 1e4
assert abs(flux_direct / gas_flux(p_air) - 1) < 1e-7

# Dark equilibrium, exposure to light, then darkness in air.
dark_start = [0.0, 0.0, s0]
lit = evolve(dark_start, t_light, G, kappa, m_air)(t_light)
sL = lit[2]
tau_final = 1 / (en * (2*u0 - 1))
t_dark = max(8 * tau_final, 4000.0)
decay = evolve(lit, t_dark, 0.0, kappa, m_air)


def eta(s):
    return kappa * s * tau / (1 + kappa * s * tau)


s_balance = brentq(lambda s: eta(s)*G + en*s - c*m_air*surface_n(s),
                   1e9, s0)
assert abs(sL / s_balance - 1) < 1e-5
assert abs(lit[0] / (s0 - s_balance) - 1) < 1e-3

# Barrier relation: shooting solution of Poisson's equation in the film.
def poisson_front(log_ub):
    out = solve_ivp(lambda x, y: [y[1], -np.expm1(-y[0])],
                    (0, d/LD), [np.exp(log_ub), 0],
                    method="DOP853", rtol=1e-9, atol=1e-13)
    return out.y[:, -1]


u_poisson = []
for charge in (s0, sL):
    target = charge / (ND * LD)
    root = brentq(lambda b: poisson_front(b)[1] - target, -30, 2,
                  xtol=1e-9)
    u_poisson.append(poisson_front(root)[0])
    assert abs(u_poisson[-1] - bending(charge)) < 2e-3

# Short pulse: fraction of generated electrons left unpaired.
t_pulse = 1e-5
pulse = evolve(dark_start, t_pulse, G, kappa, m_air)(t_pulse)
after_pulse = evolve(pulse, 1e-7, 0.0, kappa, m_air)(1e-7)
yield_pulse = after_pulse[0] / (G * t_pulse)
assert abs(yield_pulse / eta(s0) - 1) < 2e-3

# Same exposure without hole capture by oxygen. Every hole is assumed to
# recombine at rate 1/tau: charge separation by the barrier, which could
# store many more electrons for much longer, is left out.
plain = evolve(dark_start, t_light, G, 0.0, m_air)(t_light)
plain_dark = evolve(plain, 1e-6, 0.0, 0.0, m_air)
half_plain = 5e-9*np.log(2) / np.log(plain[1]/plain_dark(5e-9)[1])
assert abs(plain_dark(1e-6)[0]) < 1e-3 * decay(1e-6)[0]

# Half-time in air: full equations against the closed recapture law.
half_air = np.exp(brentq(
    lambda q: decay(np.exp(q))[0] - lit[0]/2,
    np.log(1e-7), np.log(t_dark)))
s_half = (s0 + sL) / 2
half_erfi = (np.e/(c*m_air*ND) * np.sqrt(np.pi)/2 * sT
             * (erfi(s_half/sT) - erfi(sL/sT)))
assert abs(half_air / half_erfi - 1) < 0.02

# Logarithmic barrier growth and final exponential relaxation.
t0 = sT**2 / (2 * sL * c * m_air * surface_n(sL))
u_log = bending(sL) + np.log(1 + 1/t0)
u_1s = bending(decay(1.0)[2])
assert abs(u_log - u_1s) < 0.3    # slowly varying prefactor is frozen
ta, tb = 5*tau_final, 7*tau_final
rate_late = np.log((s0-decay(ta)[2])/(s0-decay(tb)[2])) / (tb-ta)
assert abs(rate_late * tau_final - 1) < 0.02

# Pressure, barrier and departure of released oxygen, varied one by one.
half_mid = refill_time(sL, s_half, lambda s: m_mid)
assert abs(half_mid / half_air / (p_air/p_mid) - 1) < 0.03
half_flat = refill_time(sL, s_half, lambda s: m_air, barrier=False)
assert half_air > 1e6 * half_flat
kept_air = refill_time(sL, s_half, lambda s: m_air + s0 - s)
kept_low = refill_time(sL, s_half, lambda s: m_low + s0 - s)
s_low = equilibrium(m_low)
low_end = evolve(lit, 2e4, 0.0, kappa, m_low)(2e4)
assert abs(low_end[2] / s_low - 1) < 1e-4
assert s_low < s_half             # lit in air, then 0.001 Torr: never half recovered
assert 0.5 < kept_air / half_air < 1 and kept_low < 1000

# Rough estimates for neglected effects. The tunnelling factor is for the
# electron density with the barrier continued linearly past the surface; capture
# at a real surface can differ severalfold. The discrete-charge energy is that
# of one ion; the potential spread from many ions is larger.
E00 = C.hbar/2*np.sqrt(ND*1e6/(mass*C.m_e*eps*100))    # eV
r = E00 / kT
tunnel_factor = np.exp(u0 * (1 - np.tanh(r)/r))
spacing = 1 / np.sqrt(s0)
discrete = C.e/(4*np.pi*C.epsilon_0*(eps_r+1)/2*spacing/100)
field = C.e * s0 / eps
warm = np.exp(Et/kT * (1 - T/(T+10)))
neutral_shift = eta(sL)*G*t_res/m_air


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


show("Temperature", T, "K")
show("Donor density", ND, "cm^-3")
show("Film thickness", d*1e7, "nm")
show("Relative permittivity", eps_r)
show("Effective mass / electron mass", mass)
show("Electron mobility", mobility, "cm2/Vs")
show("Absorbed pair flux G", G, "cm^-2 s^-1")
show("Light duration", t_light, "s")
show("Recombination time tau", tau*1e9, "ns")
show("Hole capture coefficient kappa", kappa, "cm2/s")
show("Electron capture cross-section", sigma, "cm2")
show("Oxygen level depth Et", Et, "eV")
show("Physisorption energy", Ebind, "eV")
show("Physisorption attempt time", t_attempt, "s")
show("Oxygen pressure in air", p_air, "Torr")
show("Thermal energy kT", kT, "eV")
show("Debye length", LD*1e7, "nm")
show("Charge scale sT", sT, "cm^-2")
show("Electron capture coefficient c", c, "cm3/s")
show("Emission rate en", en, "s^-1")
show("Neutral oxygen m in air", m_air, "cm^-2")
show("Dark charged oxygen s0", s0, "cm^-2")
show("Dark barrier", u0*kT, "eV")
show("Dark u0: formula", u0)
show("Dark u0: Poisson solution", u_poisson[0])
show("Dark sheet electrons", N0, "cm^-2")
show("Dark sheet conductance", C.e*mobility*N0*1e6, "uS")
show("Lit charged oxygen", sL, "cm^-2")
show("Lit barrier", bending(sL)*kT, "eV")
show("Lit sheet conductance", C.e*mobility*(N0+lit[0])*1e6, "uS")
show("Lit sheet holes", lit[1], "cm^-2")
show("Pulse unpaired fraction: integration", yield_pulse)
show("Pulse unpaired fraction: formula", eta(s0))
show("Lit excess, no hole capture or charge separation", plain[1], "cm^-2")
show("Half-time, no hole capture or charge separation", half_plain*1e9, "ns")
for t in (0.0, 1e-3, 1.0, 60.0, 600.0, 3600.0):
    show(f"Excess electrons {t:g} s after light", decay(t)[0], "cm^-2")
show("Half-time in air: integration", half_air, "s")
show("Half-time in air: erfi law", half_erfi, "s")
show("Log-law onset t0", t0*1e3, "ms")
print(f"u at 1 s: integration {u_1s:.3f}, log law {u_log:.3f}")
print(f"Final time: fit {1/rate_late:.1f}, formula {tau_final:.1f} s")
show("Half-time at 16 Torr", half_mid, "s")
show("Half-time without barrier", half_flat*1e9, "ns")
show("Half-time in air, released O2 kept", kept_air, "s")
show("Half-time at 0.001 Torr, O2 kept", kept_low, "s")
show("Final excess at 0.001 Torr, O2 leaves", s0-s_low, "cm^-2")
show("Fraction of lit excess then retained", (s0-s_low)/(s0-sL))
show("Surface field", field/1e6, "MV/cm")
show("Tunnelling factor on electron density, linear barrier", tunnel_factor)
show("Donor density / Nc (degeneracy)", ND/Nc)
show("Energy of one ion at the mean spacing", discrete, "eV")
show("Capture velocity / drift velocity", c*m_air/(mobility*field))
show("Relative neutral-layer disturbance", neutral_shift)
show("Emission factor for 10 K warming", warm)
print("no test failed")
```

It prints:

```
Temperature: 300 K
Donor density: 1e+17 cm^-3
Film thickness: 150 nm
Relative permittivity: 8.5
Effective mass / electron mass: 0.25
Electron mobility: 20 cm2/Vs
Absorbed pair flux G: 1e+14 cm^-2 s^-1
Light duration: 600 s
Recombination time tau: 1 ns
Hole capture coefficient kappa: 0.001 cm2/s
Electron capture cross-section: 1e-16 cm2
Oxygen level depth Et: 0.85 eV
Physisorption energy: 0.15 eV
Physisorption attempt time: 1e-13 s
Oxygen pressure in air: 160 Torr
Thermal energy kT: 0.02585 eV
Debye length: 11.02 nm
Charge scale sT: 1.558e+11 cm^-2
Electron capture coefficient c: 2.152e-09 cm3/s
Emission rate en: 3.548e-05 s^-1
Neutral oxygen m in air: 1.899e+12 cm^-2
Dark charged oxygen s0: 8.428e+11 cm^-2
Dark barrier: 0.7819 eV
Dark u0: formula: 30.25
Dark u0: Poisson solution: 30.25
Dark sheet electrons: 6.572e+11 cm^-2
Dark sheet conductance: 2.106 uS
Lit charged oxygen: 6.075e+11 cm^-2
Lit barrier: 0.4187 eV
Lit sheet conductance: 2.86 uS
Lit sheet holes: 6.221e+04 cm^-2
Pulse unpaired fraction: integration: 0.4573
Pulse unpaired fraction: formula: 0.4573
Lit excess, no hole capture or charge separation: 1e+05 cm^-2
Half-time, no hole capture or charge separation: 0.6931 ns
Excess electrons 0 s after light: 2.353e+11 cm^-2
Excess electrons 0.001 s after light: 2.142e+11 cm^-2
Excess electrons 1 s after light: 9.665e+10 cm^-2
Excess electrons 60 s after light: 3.227e+10 cm^-2
Excess electrons 600 s after light: 4.972e+09 cm^-2
Excess electrons 3600 s after light: 7.52e+06 cm^-2
Half-time in air: integration: 0.2883 s
Half-time in air: erfi law: 0.2882 s
Log-law onset t0: 0.5289 ms
u at 1 s: integration 23.923, log law 23.742
Final time: fit 473.1, formula 473.8 s
Half-time at 16 Torr: 2.889 s
Half-time without barrier: 0.2878 ns
Half-time in air, released O2 kept: 0.2692 s
Half-time at 0.001 Torr, O2 kept: 4.124 s
Final excess at 0.001 Torr, O2 leaves: 1.905e+11 cm^-2
Fraction of lit excess then retained: 0.8097
Surface field: 0.1794 MV/cm
Tunnelling factor on electron density, linear barrier: 1.274
Donor density / Nc (degeneracy): 0.03188
Energy of one ion at the mean spacing: 0.02783 eV
Capture velocity / drift velocity: 0.001139
Relative neutral-layer disturbance: 6.588e-10
Emission factor for 10 K warming: 2.888
no test failed
```
